# Edge mass and nonparabolicity from the cyclotron mass of a film: test program

```python
# RESULT UNDER TEST
# One hard-wall subband of a Kane band E(1 + alpha E) = hbar^2 k^2/(2 m) has
#   mc^2 = m^2 + 4 pi hbar^2 alpha m [ns + pi/(2 d^2)],
# so slope S and intercept I of mc^2 against ns, with known thickness d, give
#   m = sqrt(I - pi S/(2 d^2)),  alpha = S/(4 pi hbar^2 m).
# mc: cyclotron mass at the Fermi level; ns: sheet density; m: edge mass;
# alpha: nonparabolicity. Spin degeneracy 2, one valley, degenerate electrons.
# Internal units: eV, nm, free-electron mass. u denotes in-plane k squared.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi
HB = const.hbar**2 / (const.m_e * const.e) * 1e18  # hbar^2/m0 in eV nm^2
m_edge, alpha, d = 0.040, 1.2, 10.0
gap = 1 / alpha
P2 = HB * gap / (2 * m_edge)
P = np.sqrt(P2)
q2_wall = (pi / d)**2
density = np.linspace(0.01, 0.04, 7)  # nm^-2


def kane_energy(k2):
    return (-1 + np.sqrt(1 + 2 * alpha * HB * k2 / m_edge)) / (2 * alpha)


def law_mass(n):
    return np.sqrt(m_edge**2 + 4*pi*HB*alpha*m_edge*(n + pi/(2*d*d)))


def mass_from_energy(energy, n, du=1e-3):
    u = 2 * pi * n
    return HB * du / (energy(u + du) - energy(u - du))


# Film Hamiltonian: conduction component on nodes, zero at the walls;
# normal valence component between nodes; in-plane one on nodes.
N = 80
h = d / (N + 1)
z_node = h * np.arange(1, N + 1)
z_half = h * (np.arange(N + 1) + 0.5)
D = np.zeros((N + 1, N))
D[np.arange(N), np.arange(N)] = 1 / h
D[np.arange(1, N + 1), np.arange(N)] = -1 / h


def film_levels(u, potential=None):
    vn = np.zeros(N) if potential is None else potential(z_node)
    vh = np.zeros(N + 1) if potential is None else potential(z_half)
    k_block = P * np.sqrt(u) * np.eye(N)
    H = np.block([
        [np.diag(vn), P * D.T, k_block],
        [P * D, np.diag(vh - gap), np.zeros((N + 1, N))],
        [k_block, np.zeros((N, N + 1)), np.diag(vn - gap)]])
    return np.linalg.eigvalsh(H)[-N:]


def film_ground(u):
    return film_levels(u)[0]


# Dispersion, masses and linearity from diagonalization
for u in (0.0, 0.1, 0.25):
    assert abs(film_ground(u) / kane_energy(u + q2_wall) - 1) < 2e-4
mass_exact = np.array([mass_from_energy(film_ground, n) for n in density])
assert np.max(np.abs(mass_exact / law_mass(density) - 1)) < 1e-4


def line_residual(y):
    return np.max(np.abs(np.polyval(np.polyfit(density, y, 1), density)/y - 1))


res_square = line_residual(mass_exact**2)
res_plain = line_residual(mass_exact)
assert res_square < 1e-5 and res_plain > 1e-3

# State counting in a large periodic square
box = 2000.0
n_test = 0.03
fermi = kane_energy(2 * pi * n_test + q2_wall)
grid = 2 * pi / box * np.arange(-200, 201)
KX, KY = np.meshgrid(grid, grid)
counted = 2 * np.sum(kane_energy(KX**2 + KY**2 + q2_wall) < fermi) / box**2
assert abs(counted / n_test - 1) < 3e-3

# Onset of the second subband
n_onset = 3 * pi / (2 * d * d)
assert abs(film_ground(2*pi*n_onset) / film_levels(0.0)[1] - 1) < 5e-4

# Landau levels from ladder operators in the multicomponent Hamiltonian;
# the valence basis is one level larger, so no truncation level intrudes.
B = 1.0
inv_l2 = const.e * B / const.hbar * 1e-18
M = 90
down = np.zeros((M + 1, M))
up = np.zeros((M + 1, M))
for j in range(M):
    up[j + 1, j] = np.sqrt(j + 1)
    if j > 0:
        down[j - 1, j] = np.sqrt(j)
kx = np.sqrt(inv_l2 / 2) * (down + up)
ky = -1j * np.sqrt(inv_l2 / 2) * (down - up)
kz = np.sqrt(q2_wall) * np.eye(M + 1, M)
K = P * np.vstack([kx, ky, kz])
H_landau = np.block([[np.zeros((M, M)), K.conj().T],
                     [K, -gap * np.eye(3 * (M + 1))]])
landau = np.linalg.eigvalsh(H_landau)[-M:]
level = 60
n_landau = (2 * level + 1) * inv_l2 / (2 * pi)
spacing = (landau[level + 1] - landau[level - 1]) / 2
spacing_law = HB * inv_l2 / law_mass(n_landau)
assert abs(spacing / spacing_law - 1) < 2e-4


# Inversion of the line
def invert(masses, thickness=d):
    S, I = np.polyfit(density, masses**2, 1)
    m = np.sqrt(I - pi * S / (2 * thickness**2))
    return m, S / (4 * pi * HB * m), S, I


m_clean, a_clean, _, _ = invert(mass_exact)
assert abs(m_clean/m_edge - 1) < 1e-3 and abs(a_clean/alpha - 1) < 1e-3

noise = 0.005
rng = np.random.default_rng(12)
mass_data = np.round(mass_exact * (1 + noise*rng.standard_normal(7)), 5)
m_fit, a_fit, S_fit, I_fit = invert(mass_data)


def error_bars(masses):
    m, a, S, _ = invert(masses)
    weights = np.linalg.pinv(np.column_stack([density, np.ones(7)]))
    cov = weights @ np.diag((2 * noise * masses**2)**2) @ weights.T
    gm = np.array([-pi / (2 * d * d), 1.0]) / (2 * m)
    ga = np.array([a / S, 0.0]) - a / m * gm
    return (np.sqrt(gm @ cov @ gm), np.sqrt(ga @ cov @ ga),
            (gm @ cov @ ga) / np.sqrt((gm @ cov @ gm) * (ga @ cov @ ga)))


sm, sa, corr = error_bars(mass_data)
assert abs(m_fit - m_edge) < 4 * sm and abs(a_fit - alpha) < 4 * sa
trials = np.array([invert(mass_exact*(1 + noise*rng.standard_normal(7)))[:2]
                   for _ in range(4000)])
mc_std = trials.std(axis=0)
sm0, sa0, corr0 = error_bars(mass_exact)
assert abs(mc_std[0]/sm0 - 1) < 0.1 and abs(mc_std[1]/sa0 - 1) < 0.1
assert abs(np.corrcoef(trials.T)[0, 1] - corr0) < 0.05

# Sensitivity to thickness
dm_dd = pi * S_fit / (2 * m_fit * d**3)
step = 1e-3
dm_num = (invert(mass_data, d+step)[0] - invert(mass_data, d-step)[0])/(2*step)
assert abs(dm_num / dm_dd - 1) < 1e-4
m_thick, a_thick, _, _ = invert(mass_data, d + 0.3)

# Finite barriers: continuity of conduction envelope and normal current.
# All electrons are put in the first subband, although with these barriers
# the second one starts to fill at about 3.2e12 cm^-2.
offset_c, offset_v = 2.0, 2.5


def barrier_q(u, top=offset_c):
    def mismatch(q):
        E = kane_energy(u + q*q)
        ev = E + gap + offset_v
        kappa = np.sqrt(u + (top - E) * ev / P2)
        return q*np.sin(q*d/2)/(E + gap) - kappa*np.cos(q*d/2)/ev
    return brentq(mismatch, 1e-8, pi / d, xtol=1e-14)


def barrier_energy(u, top=offset_c):
    return kane_energy(u + barrier_q(u, top)**2)


high = mass_from_energy(lambda u: barrier_energy(u, 1e6), 0.025)
assert abs(high / law_mass(0.025) - 1) < 1e-3
mass_bar = np.array([mass_from_energy(barrier_energy, n) for n in density])
d_eff = pi / barrier_q(2 * pi * density.mean())
m_bar, a_bar, _, _ = invert(mass_bar)
m_eff, a_eff, _, _ = invert(mass_bar, d_eff)
assert abs(m_eff - m_edge) < abs(m_bar - m_edge)

# Band bending by a fixed sin^2 charge profile, electron potential energy.
# For one-sided gating the fixed profile overstates the effect: it shifts both
# recovered values about twice as far as a self-consistent charge would.
eps_r = 14.0
coulomb = const.e / (const.epsilon_0 * eps_r) * 1e9  # e^2/eps in eV nm


def bending(z, n, one_sided):
    v = -coulomb*n/d*(z*z/2 - z*d/2 + d*d/(4*pi**2)*(np.cos(2*pi*z/d) - 1))
    return v + one_sided * coulomb * n * z / 2


zt, dz = 3.0, 1e-2
curv = (bending(zt+dz, .03, 1) - 2*bending(zt, .03, 1)
        + bending(zt-dz, .03, 1)) / dz**2
assert abs(curv/(-coulomb*.03*2/d*np.sin(pi*zt/d)**2) - 1) < 1e-4
bent = []
for side in (0, 1):
    masses = np.array([mass_from_energy(
        lambda u: film_levels(u, lambda z: bending(z, n, side))[0], n)
        for n in density])
    bent.append(invert(masses)[:2])

# Finite split-off energy, same edge mass and gap
split = 0.33


def split_k2(E):
    shape = E*(E+gap)*(E+gap+split)/(E+gap+2*split/3)
    return shape*(gap+2*split/3)/(gap*(gap+split))*2*m_edge/HB


def split_energy(u):
    return brentq(lambda E: split_k2(E) - u - q2_wall, 0, 2, xtol=1e-14)


a_split = 1/gap + 1/(gap+split) - 1/(gap+2*split/3)
E_small = 1e-4
a_num = (HB*split_k2(E_small)/(2*m_edge*E_small) - 1) / E_small
assert abs(a_num / a_split - 1) < 1e-3
mass_split = np.array([mass_from_energy(split_energy, n) for n in density])
m_so, a_so, _, _ = invert(mass_split)

# Thermal filling of upper subbands at the largest density
u_grid = np.linspace(0, 3, 12001)
kT = const.k * 300 / const.e


def filling(mu, j):
    f = expit((mu - kane_energy(u_grid + j*j*q2_wall)) / kT)
    return np.sum((f[1:] + f[:-1]) / 2) * (u_grid[1] - u_grid[0]) / (2*pi)


mu300 = brentq(lambda mu: sum(filling(mu, j) for j in (1, 2, 3))
               - density[-1], -0.5, 0.8)
upper = (filling(mu300, 2) + filling(mu300, 3)) / density[-1]
E1, E2 = kane_energy(q2_wall), kane_energy(4 * q2_wall)
EF = kane_energy(q2_wall + 2 * pi * density[-1])

S_true = 4 * pi * HB * alpha * m_edge
print(f"Input edge mass: {m_edge:.3f} m0")
print(f"Input nonparabolicity: {alpha:.2f} 1/eV")
print(f"Model gap 1/alpha: {gap:.4f} eV")
print(f"Film thickness: {d:.1f} nm")
print(f"hbar^2/m0: {HB:.6f} eV nm^2")
print(f"Confinement density pi/(2d^2): {100*pi/(2*d*d):.4f} 1e12 cm^-2")
print(f"Second-subband onset density: {100*n_onset:.4f} 1e12 cm^-2")
print(f"First subband bottom: {E1:.4f} eV")
print(f"Second subband bottom: {E2:.4f} eV")
print(f"Fermi energy at largest density: {EF:.4f} eV")
print(f"True slope: {S_true/100:.4e} m0^2 per 1e12 cm^-2")
print(f"True intercept: {law_mass(0.0)**2:.4e} m0^2")
print(f"Relative noise in mass data: {100*noise:.1f} %")
print("Density (1e12 cm^-2), noise-free mass (m0), data mass (m0):")
for n, me, md in zip(density, mass_exact, mass_data):
    print(f"  {100*n:.1f}  {me:.5f}  {md:.5f}")
print(f"Worst line residual, squared mass: {100*res_square:.1e} %")
print(f"Worst line residual, plain mass: {100*res_plain:.2f} %")
print(f"Fitted slope: {S_fit/100:.4e} m0^2 per 1e12 cm^-2")
print(f"Fitted intercept: {I_fit:.4e} m0^2")
print(f"Root of intercept, no thickness term: {np.sqrt(I_fit):.4f} m0")
print(f"Recovered edge mass: {m_fit:.4f} +- {sm:.4f} m0")
print(f"Recovered edge mass: {m_fit*const.m_e:.3e} kg")
print(f"Recovered nonparabolicity: {a_fit:.3f} +- {sa:.3f} 1/eV")
print(f"Correlation of the two errors: {corr:.3f} (no unit)")
print(f"Landau test density: {100*n_landau:.3f} 1e12 cm^-2 at {B:.0f} T")
print(f"Landau spacing, diagonalized: {1000*spacing:.4f} meV")
print(f"Landau spacing, from mass law: {1000*spacing_law:.4f} meV")
print(f"Edge-mass change per thickness error: {dm_dd:.5f} m0/nm")
print(f"Thickness +0.3 nm: {m_thick:.4f} m0, {a_thick:.3f} 1/eV")
print("Neglected effects: noise-free data, inverted with the simple law")
print(f"Barrier offsets: {offset_c:.1f} eV (c), {offset_v:.1f} eV (v)")
print(f"Finite barriers, nominal d: {m_bar:.4f} m0, {a_bar:.3f} 1/eV")
print(f"Effective thickness: {d_eff:.2f} nm")
print(f"Finite barriers, effective d: {m_eff:.4f} m0, {a_eff:.3f} 1/eV")
print(f"Relative permittivity: {eps_r:.0f} (no unit)")
print(f"Largest one-sided wall field: {10*coulomb*density[-1]:.3f} MV/cm")
print(f"Symmetric bending: {bent[0][0]:.4f} m0, {bent[0][1]:.3f} 1/eV")
print(f"One-sided bending: {bent[1][0]:.4f} m0, {bent[1][1]:.3f} 1/eV")
print(f"Split-off energy: {split:.2f} eV")
print(f"Edge nonparabolicity with split-off band: {a_split:.3f} 1/eV")
print(f"Split-off band, inverted: {m_so:.4f} m0, {a_so:.3f} 1/eV")
print(f"Upper-subband share at 300 K, top density: {100*upper:.1f} %")
print(f"Second subband above Fermi level, hard walls: {1000*(E2-EF):.1f} meV")
print(f"Thermal energy at 4.2 K: {1000*const.k*4.2/const.e:.3f} meV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Input edge mass: 0.040 m0
Input nonparabolicity: 1.20 1/eV
Model gap 1/alpha: 0.8333 eV
Film thickness: 10.0 nm
hbar^2/m0: 0.076200 eV nm^2
Confinement density pi/(2d^2): 1.5708 1e12 cm^-2
Second-subband onset density: 4.7124 1e12 cm^-2
First subband bottom: 0.0853 eV
Second subband bottom: 0.2812 eV
Fermi energy at largest density: 0.2552 eV
True slope: 4.5963e-04 m0^2 per 1e12 cm^-2
True intercept: 2.3220e-03 m0^2
Relative noise in mass data: 0.5 %
Density (1e12 cm^-2), noise-free mass (m0), data mass (m0):
  1.0  0.05274  0.05274
  1.5  0.05488  0.05516
  2.0  0.05693  0.05714
  2.5  0.05891  0.05913
  3.0  0.06083  0.06133
  3.5  0.06269  0.06232
  4.0  0.06450  0.06430
Worst line residual, squared mass: 3.4e-06 %
Worst line residual, plain mass: 0.32 %
Fitted slope: 4.4555e-04 m0^2 per 1e12 cm^-2
Fitted intercept: 2.3669e-03 m0^2
Root of intercept, no thickness term: 0.0487 m0
Recovered edge mass: 0.0408 +- 0.0006 m0
Recovered edge mass: 3.719e-32 kg
Recovered nonparabolicity: 1.140 +- 0.051 1/eV
Correlation of the two errors: -0.987 (no unit)
Landau test density: 2.926 1e12 cm^-2 at 1 T
Landau spacing, diagonalized: 1.9118 meV
Landau spacing, from mass law: 1.9118 meV
Edge-mass change per thickness error: 0.00171 m0/nm
Thickness +0.3 nm: 0.0413 m0, 1.126 1/eV
Neglected effects: noise-free data, inverted with the simple law
Barrier offsets: 2.0 eV (c), 2.5 eV (v)
Finite barriers, nominal d: 0.0356 m0, 1.363 1/eV
Effective thickness: 12.35 nm
Finite barriers, effective d: 0.0389 m0, 1.245 1/eV
Relative permittivity: 14 (no unit)
Largest one-sided wall field: 0.517 MV/cm
Symmetric bending: 0.0401 m0, 1.177 1/eV
One-sided bending: 0.0381 m0, 1.394 1/eV
Split-off energy: 0.33 eV
Edge nonparabolicity with split-off band: 1.110 1/eV
Split-off band, inverted: 0.0401 m0, 1.099 1/eV
Upper-subband share at 300 K, top density: 4.4 %
Second subband above Fermi level, hard walls: 25.9 meV
Thermal energy at 4.2 K: 0.362 meV
ALL CHECKS PASSED
```
